# Amorphized Silicon Carbide: Lost Stacking and the Case for Hot Implantation: a numerical check

```python
# Result under test: bonds alone do not fix the stacking at a flat basal front of
# 4H-SiC. In a model that adds single bilayers to frozen ones, some couplings make
# the front grow cubic although 4H is the bulk ground state; others let it copy 4H
# if nuclei are large enough. In the implantation model, working above a
# flux-dependent temperature avoids amorphization but still leaves defects.
# Symbols: s = +1/-1 stacking step; J1, J2 = couplings per Si-C pair (meV);
# m = pairs choosing together; a, b = probability of a cubic bilayer after a
# cubic / hexagonal one; f = disordered-pocket fraction; sigma = pocket area
# per ion; F = ion flux; R = recovery rate; chi = stable defects per recovery.
# Lengths in the geometric tests are in units of the nearest-neighbour bond.
import itertools
import math
import numpy as np
from scipy.constants import k as k_B, e as charge
from scipy.optimize import brentq

k_eV = k_B / charge
k_meV = 1000 * k_eV
rng = np.random.default_rng(12)
a_hex = math.sqrt(8 / 3)
POLYTYPES = {"3C": [1, 1, 1], "2H": [1, -1],
             "4H": [1, 1, -1, -1], "6H": [1, 1, 1, -1, -1, -1]}


# ---------- geometry ----------
def stacked_crystal(steps):
    sites, shift = [], 0
    for layer, step in enumerate(steps):
        for x, y in [(0, 0), (a_hex / 2, math.sqrt(3) * a_hex / 2)]:
            for dz in (0, 1):
                sites.append([x, y + shift * a_hex / math.sqrt(3),
                              4 * layer / 3 + dz])
        shift += step
    cell = np.array([a_hex, math.sqrt(3) * a_hex, 4 * len(steps) / 3])
    return np.array(sites), cell


def neighbour_counts(steps):
    sites, cell = stacked_crystal(steps)
    images = np.array(list(itertools.product(range(-3, 4), repeat=3))) * cell
    everything = (sites[None] + images[:, None]).reshape(-1, 3)
    dist = np.linalg.norm(sites[:, None] - everything[None], axis=2)
    return [np.sum(abs(dist - r) < 1e-6) / len(sites)
            for r in (1, a_hex, 5 / 3)]


def rebuild(sites, cell, reps, axis):
    """Fraction of a removed half crystal fixed by tetrahedral bonds alone."""
    shifts = np.array(list(itertools.product(*[range(n) for n in reps]))) * cell
    target = (sites[None] + shifts[:, None]).reshape(-1, 3)
    size = cell * np.array(reps)
    lateral = [i for i in range(3) if i != axis]

    def separation(points, origin):
        d = points - origin
        d[:, lateral] -= size[lateral] * np.round(d[:, lateral] / size[lateral])
        return d

    low, high = target[:, axis].min(), target[:, axis].max()
    atoms = target[target[:, axis] < size[axis] / 2 - 1e-6]
    n_seed = len(atoms)
    changed = True
    while changed:
        changed = False
        for atom in atoms.copy():
            d = separation(atoms, atom)
            bonds = d[abs(np.linalg.norm(d, axis=1) - 1) < 1e-5]
            if len(bonds) == 3:
                missing = [-bonds.sum(axis=0)]
            elif len(bonds) == 2:
                normal = np.cross(bonds[0], bonds[1])
                normal *= math.sqrt(2 / 3) / np.linalg.norm(normal)
                missing = [-bonds.sum(axis=0) / 2 + q * normal for q in (1, -1)]
            else:
                continue
            for bond in missing:
                new = atom + bond
                if not low - 1e-5 < new[axis] < high + 1e-5:
                    continue
                if np.linalg.norm(separation(atoms, new), axis=1).min() > 1e-4:
                    # every placed atom must be a site of the true crystal
                    miss = np.linalg.norm(separation(target, new), axis=1).min()
                    assert miss < 1e-4
                    atoms = np.vstack([atoms, new])
                    changed = True
    return (len(atoms) - n_seed) / (len(target) - n_seed)


a_cubic = 4 / math.sqrt(3)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
diamond = np.vstack([fcc, fcc + 0.25]) * a_cubic
rebuilt = {
    "Si(001)": rebuild(diamond, np.full(3, a_cubic), (2, 2, 3), 2),
    "Si(111)": rebuild(*stacked_crystal(POLYTYPES["3C"]), (2, 2, 2), 2),
    "4H(0001)": rebuild(*stacked_crystal(POLYTYPES["4H"]), (2, 2, 2), 2),
    "4H(11-20)": rebuild(*stacked_crystal(POLYTYPES["4H"]), (4, 2, 1), 0)}
assert rebuilt["Si(001)"] == 1 and rebuilt["4H(11-20)"] == 1
assert rebuilt["Si(111)"] == 0 and rebuilt["4H(0001)"] == 0
print("Fraction of removed half crystal fixed by bonds alone:")
for face, value in rebuilt.items():
    print(f"  {face}: {value:.2f}")

print("Neighbours per atom at 1, 1.633, 1.667 bond lengths:")
for name, steps in POLYTYPES.items():
    counts = neighbour_counts(steps)
    hexagonal = np.mean(np.array(steps) != np.roll(steps, 1))
    assert np.allclose(counts, [4, 12, hexagonal])
    print(f"  {name}: {counts[0]:.0f}, {counts[1]:.0f}, {counts[2]:.3f}")


# ---------- bulk stacking energy and growth ----------
def bulk_energy(spins, J1, J2):
    spins = np.asarray(spins)
    return -np.mean(J1 * spins * np.roll(spins, -1, axis=-1)
                    + J2 * spins * np.roll(spins, -2, axis=-1), axis=-1)


def chain_energy(spins, J1, J2):
    return (-J1 * sum(x * y for x, y in zip(spins, spins[1:]))
            - J2 * sum(x * y for x, y in zip(spins, spins[2:])))


def ground_stackings(J1, J2):
    best, winners = np.inf, []
    for n in range(1, 13):
        spins = np.array(list(itertools.product([1, -1], repeat=n)))
        energy = bulk_energy(spins, J1, J2)
        if energy.min() < best - 1e-9:
            best, winners = energy.min(), []
        if energy.min() < best + 1e-9:
            winners += list(spins[energy < best + 1e-9])
    return winners


def is_4H(spins):
    return np.all(np.roll(spins, -2) == -np.asarray(spins))


def is_3C(spins):
    return abs(np.sum(spins)) == len(spins)


def lowest_energy_growth(seed, J1, J2, layers=24):
    chain = list(seed)
    for _ in range(layers):
        chain.append(min((1, -1),
                         key=lambda s: chain_energy(chain + [s], J1, J2)))
    return chain[len(seed):]


J1, J2 = 3.0, -2.0
assert all(is_4H(s) for s in ground_stackings(J1, J2))
assert all(is_3C(s) for s in ground_stackings(1.0, -0.45))
assert all(is_4H(s) for s in ground_stackings(1.0, -0.55))
seed_4H = POLYTYPES["4H"] * 2
terminations = [list(np.roll(seed_4H, q)) for q in range(4)]
grown = [lowest_energy_growth(t, J1, J2) for t in terminations]
assert all(is_3C(g) for g in grown)
twins = [sum(g[0] == s for g in grown) for s in (1, -1)]
assert twins == [2, 2]
for t in terminations:
    assert is_3C(lowest_energy_growth(t, 1.0, -0.9))
    assert is_4H(lowest_energy_growth(t, 1.0, -1.1))
assert is_3C(lowest_energy_growth([1] * 8, 10.0, 0.0))

print(f"Couplings J1, J2: {J1:.1f}, {J2:.1f} meV per pair")
for name, steps in POLYTYPES.items():
    print(f"  bulk energy {name}: {bulk_energy(steps, J1, J2):.3f} meV per pair")
print(f"4H terminations growing cubic twin +, -: {twins[0]}, {twins[1]}")


# ---------- growth at finite temperature ----------
def cubic_probabilities(J1, J2, m, T):
    a = 1 / (1 + math.exp(-2 * m * (J1 + J2) / (k_meV * T)))
    b = 1 / (1 + math.exp(-2 * m * (J1 - J2) / (k_meV * T)))
    return a, b


def step_probability(history, new, J1, J2, m, T):
    gap = (chain_energy(history + [new], J1, J2)
           - chain_energy(history + [-new], J1, J2))
    return 1 / (1 + math.exp(m * gap / (k_meV * T)))


def cubic_fraction_from_spins(J1, J2, m, T):
    states = list(itertools.product([1, -1], repeat=2))
    matrix = np.zeros((4, 4))
    for i, (old, last) in enumerate(states):
        for new in (1, -1):
            matrix[i, states.index((last, new))] = step_probability(
                [old, last], new, J1, J2, m, T)
    stationary = np.linalg.matrix_power(matrix, 4096)[0]
    return sum(w for w, (x, y) in zip(stationary, states) if x == y)


def log10_copy(J1, J2, m, T, N):
    a, b = cubic_probabilities(J1, J2, m, T)
    return N / 2 * (math.log10(1 - a) + math.log10(b))


T_grow, m_pairs = 1500.0, 50
thickness_nm, bilayer_nm = 100.0, 0.25
N_layers = round(thickness_nm / bilayer_nm)
a_prob, b_prob = cubic_probabilities(J1, J2, m_pairs, T_grow)
cubic_fraction = b_prob / (1 - a_prob + b_prob)
assert abs(cubic_fraction
           - cubic_fraction_from_spins(J1, J2, m_pairs, T_grow)) < 1e-10
for j1, j2 in [(J1, J2), (2.0, -3.0)]:
    chain, log_direct = [1, 1], 0.0
    for n in range(N_layers):
        wanted = -chain[-2]
        log_direct += math.log10(step_probability(
            chain, wanted, j1, j2, m_pairs, T_grow))
        chain.append(wanted)
    assert abs(log_direct - log10_copy(j1, j2, m_pairs, T_grow, N_layers)) < 1e-7
for m in (1, 5, 20, 100, 300):
    for T in (800, 1500, 2200):
        assert log10_copy(J1, J2, m, T, N_layers) < -N_layers / 2 * math.log10(2)

J1_alt, J2_alt = 2.0, -3.0
m_copy = brentq(lambda m: log10_copy(J1_alt, J2_alt, m, T_grow, N_layers)
                - math.log10(0.9), 10, 1500)
control_a, _ = cubic_probabilities(10.0, 0.0, m_pairs, T_grow)
print(f"Regrowth: T = {T_grow:.0f} K, kT = {k_meV*T_grow:.1f} meV, m = {m_pairs}")
print(f"Layer: {thickness_nm:.0f} nm, bilayer {bilayer_nm:.2f} nm, N = {N_layers}")
print(f"P(cubic after cubic) a = {a_prob:.4f}")
print(f"P(cubic after hexagonal) b = {b_prob:.4f}")
print(f"Long-run cubic bilayer fraction: {cubic_fraction:.4f}")
print(f"4H copy probability per two bilayers: {(1-a_prob)*b_prob:.4f}")
print(f"log10 copy probability, whole layer: "
      f"{log10_copy(J1, J2, m_pairs, T_grow, N_layers):.1f}")
print(f"log10 upper bound for any m, T (first couplings, single-bilayer growth): {-N_layers/2*math.log10(2):.1f}")
print(f"Alternative J1, J2: {J1_alt:.1f}, {J2_alt:.1f} meV per pair")
print(f"  log10 copy probability at m = {m_pairs}: "
      f"{log10_copy(J1_alt, J2_alt, m_pairs, T_grow, N_layers):.1f}")
print(f"  m for 90 percent copy probability: {m_copy:.0f} pairs")
print(f"Cubic control J1 = 10 meV, J2 = 0: whole-layer copy probability "
      f"{control_a**N_layers:.3f}")


# ---------- implantation ----------
sigma, flux = 1e-18, 1e16          # m^2, ions m^-2 s^-1
E_recovery, attempt = 1.5, 1e13    # eV, s^-1
f_critical, chi = 0.5, 0.01


def recovery_rate(T):
    return attempt * math.exp(-E_recovery / (k_eV * T))


def pocket_fraction(T, time):
    total = sigma * flux + recovery_rate(T)
    return sigma * flux / total * -math.expm1(-total * time)


def recoveries(T, time):
    R = recovery_rate(T)
    total = sigma * flux + R
    return R * sigma * flux / total * (time + math.expm1(-total * time) / total)


def threshold_dose(T):
    total = sigma * flux + recovery_rate(T)
    f_steady = sigma * flux / total
    return -flux / total * math.log(1 - f_critical / f_steady)


def critical_temperature(F):
    return E_recovery / (k_eV * math.log(
        attempt * f_critical / (sigma * F * (1 - f_critical))))


def simulate_cells(T, time, cells=100000):
    """Follow each creation and recovery event in independent cells."""
    damaged = np.zeros(cells, bool)
    healed = np.zeros(cells)
    clock = np.zeros(cells)
    active = np.arange(cells)
    while len(active):
        rates = np.where(damaged[active], recovery_rate(T), sigma * flux)
        clock[active] += rng.exponential(size=len(active)) / rates
        active = active[clock[active] < time]
        healed[active] += damaged[active]
        damaged[active] = ~damaged[active]
    return damaged.mean(), healed.mean(), healed.std() / math.sqrt(cells)


T_c = critical_temperature(flux)
T_c_high = critical_temperature(10 * flux)
for T in (300.0, 480.0):
    fraction, _, _ = simulate_cells(T, threshold_dose(T) / flux)
    assert abs(fraction - f_critical) < 0.009   # over five standard errors
below, _, _ = simulate_cells(T_c - 5, 1000)
above, _, _ = simulate_cells(T_c + 5, 1000)
assert below > f_critical + 0.03 and above < f_critical - 0.03
# tenfold flux: the old critical temperature must now permit amorphization
flux *= 10
faster, _, _ = simulate_cells(T_c, 100)
assert faster > f_critical + 0.1
flux /= 10

dose, T_hot, qubit_dose = 2e18, 800.0, 1e15
for T in (480.0, T_hot):
    fraction, healed, error = simulate_cells(T, dose / flux)
    assert abs(fraction - pocket_fraction(T, dose / flux)) < 0.009
    assert abs(healed - recoveries(T, dose / flux)) < 5 * error
stable_hot = chi * recoveries(T_hot, dose / flux)
assert abs(stable_hot / (chi * sigma * dose) - 1) < 1e-3

print(f"Pocket area {sigma:.1e} m^2; flux {flux:.1e} m^-2 s^-1")
print(f"Recovery energy {E_recovery:.2f} eV; attempt rate {attempt:.1e} s^-1")
print(f"Critical pocket fraction {f_critical:.2f}; stable-defect yield {chi:.2f}")
print(f"Amorphization dose at 300 K: {threshold_dose(300):.3e} m^-2")
print(f"Amorphization dose at 480 K: {threshold_dose(480):.3e} m^-2")
print(f"Critical temperature: {T_c:.1f} K; at tenfold flux: {T_c_high:.1f} K")
print(f"Simulated steady fraction 5 K below, above: {below:.3f}, {above:.3f}")
print(f"High dose: {dose:.1e} m^-2; low qubit dose: {qubit_dose:.1e} m^-2")
print(f"Pocket fraction, high dose, 300 K (before collapse rule): "
      f"{pocket_fraction(300, dose/flux):.3f}")
print(f"Recovery rate at {T_hot:.0f} K: {recovery_rate(T_hot):.3e} s^-1")
print(f"Pocket fraction, high dose, {T_hot:.0f} K: "
      f"{pocket_fraction(T_hot, dose/flux):.3e}")
print(f"Stable defects per cell, high dose, {T_hot:.0f} K: {stable_hot:.4f}")
print(f"Stable defects per area, high dose, {T_hot:.0f} K: "
      f"{stable_hot/sigma:.3e} m^-2")
print(f"Pocket fraction, low qubit dose, 300 K: "
      f"{pocket_fraction(300, qubit_dose/flux):.3e}")
print("success")
```

Running it gives:

```
Fraction of removed half crystal fixed by bonds alone:
  Si(001): 1.00
  Si(111): 0.00
  4H(0001): 0.00
  4H(11-20): 1.00
Neighbours per atom at 1, 1.633, 1.667 bond lengths:
  3C: 4, 12, 0.000
  2H: 4, 12, 1.000
  4H: 4, 12, 0.500
  6H: 4, 12, 0.333
Couplings J1, J2: 3.0, -2.0 meV per pair
  bulk energy 3C: -1.000 meV per pair
  bulk energy 2H: 5.000 meV per pair
  bulk energy 4H: -2.000 meV per pair
  bulk energy 6H: -1.667 meV per pair
4H terminations growing cubic twin +, -: 2, 2
Regrowth: T = 1500 K, kT = 129.3 meV, m = 50
Layer: 100 nm, bilayer 0.25 nm, N = 400
P(cubic after cubic) a = 0.6843
P(cubic after hexagonal) b = 0.9795
Long-run cubic bilayer fraction: 0.7563
4H copy probability per two bilayers: 0.3092
log10 copy probability, whole layer: -101.9
log10 upper bound for any m, T (first couplings, single-bilayer growth): -60.2
Alternative J1, J2: 2.0, -3.0 meV per pair
  log10 copy probability at m = 50: -34.7
  m for 90 percent copy probability: 488 pairs
Cubic control J1 = 10 meV, J2 = 0: whole-layer copy probability 0.840
Pocket area 1.0e-18 m^2; flux 1.0e+16 m^-2 s^-1
Recovery energy 1.50 eV; attempt rate 1.0e+13 s^-1
Critical pocket fraction 0.50; stable-defect yield 0.01
Amorphization dose at 300 K: 6.931e+17 m^-2
Amorphization dose at 480 K: 7.549e+17 m^-2
Critical temperature: 504.0 K; at tenfold flux: 540.0 K
Simulated steady fraction 5 K below, above: 0.589, 0.416
High dose: 2.0e+18 m^-2; low qubit dose: 1.0e+15 m^-2
Pocket fraction, high dose, 300 K (before collapse rule): 0.865
Recovery rate at 800 K: 3.552e+03 s^-1
Pocket fraction, high dose, 800 K: 2.816e-06
Stable defects per cell, high dose, 800 K: 0.0200
Stable defects per area, high dose, 800 K: 2.000e+16 m^-2
Pocket fraction, low qubit dose, 300 K: 9.995e-04
success
```
